# Why two degenerate orbitals sharing leads do not broaden independently

**Question**

I am simulating a small device with the Green function method. Two orbitals of the same energy $\varepsilon$ sit side by side between a left and a right lead. There is no direct coupling between them, and each lead has one channel. Each orbital has the same coupling to the left lead, and each has the same coupling to the right lead.

Since each orbital loses electrons to the leads at its own rate, I gave each one its own level width and kept only the diagonal elements of $\Gamma_L$ and $\Gamma_R$. With symmetric leads the transmission per spin then reaches 2 on resonance. Do the two orbitals act as two independent paths, so that 2 is right? If not, are the missing off-diagonal elements a small correction?

**Answer**

The orbitals are not independent, and the missing elements are as large as the ones you kept. Both orbitals emit into the same outgoing wave, so their amplitudes must be added before squaring.

**What the leads do to the orbitals**

Take coherent, independent electrons. Let $c_1,c_2$ be the orbital amplitudes and $v_\alpha$ the real coupling of either orbital to the end site of lead $\alpha=L,R$. Without an incoming wave, the end site is driven by $v_\alpha(c_1+c_2)$. Its amplitude is therefore $g_\alpha v_\alpha(c_1+c_2)$, where $g_\alpha$ is the outgoing-wave Green function of the isolated lead at that site. Inserting this in the equation for orbital $i$ gives

$$(E-\varepsilon)c_i=\sum_\alpha v_\alpha^2 g_\alpha\,(c_1+c_2),\qquad i=1,2 .$$

The right side is the same for both orbitals. Write $v_\alpha^2g_\alpha=\Lambda_\alpha-i\gamma_\alpha/2$, so that $\gamma_\alpha$ is the full width that lead $\alpha$ would give one orbital alone. Also define $\gamma=\gamma_L+\gamma_R$ and $\Lambda=\Lambda_L+\Lambda_R$. Adding and subtracting the two equations gives

$$(E-\varepsilon-2\Lambda+i\gamma)(c_1+c_2)=0,\qquad (E-\varepsilon)(c_1-c_2)=0 .$$

The sum state $|+\rangle=(|1\rangle+|2\rangle)/\sqrt2$ has a pole at $\varepsilon+2\Lambda-i\gamma$. A pole at $-i\gamma$ means a full width $2\gamma$, twice that of a single orbital. The difference state $|-\rangle=(|1\rangle-|2\rangle)/\sqrt2$ has no width: its two emitted waves cancel in each lead.

In matrix form, the self-energy of lead $\alpha$ is $\Sigma_\alpha=(\Lambda_\alpha-i\gamma_\alpha/2)J$, and

$$\Gamma_\alpha=i(\Sigma_\alpha-\Sigma_\alpha^\dagger)=\gamma_\alpha J,\qquad J=\begin{pmatrix}1&1\\1&1\end{pmatrix}=2|+\rangle\langle+| .$$

**Decay in time**

Start an electron on orbital 1, which is $(|+\rangle+|-\rangle)/\sqrt2$. For energy-independent widths, the $|+\rangle$ amplitude decays as $e^{-\gamma t/\hbar}$ and the $|-\rangle$ amplitude keeps its magnitude. The probability of still finding the electron on the pair is

$$P(t)=\tfrac12\left(1+e^{-2\gamma t/\hbar}\right).$$

Half of it stays trapped. Diagonal widths would give $e^{-\gamma t/\hbar}$, which goes to zero. Direct time evolution with two 300-site leads gives $P=0.5091$ at $\gamma t/\hbar=2$. The formula gives 0.5092, and the diagonal model 0.1353.

**The two transmissions**

The transmission per spin is $T=\mathrm{Tr}(\Gamma_LG\Gamma_RG^\dagger)$. Since each $\Gamma_\alpha$ is $2\gamma_\alpha|+\rangle\langle+|$, the trace reduces to one matrix element:

$$T=4\gamma_L\gamma_R\,|\langle+|G|+\rangle|^2=\frac{4\gamma_L\gamma_R}{(E-\varepsilon-2\Lambda)^2+\gamma^2}.$$

If the off-diagonal elements of $\Sigma$ and $\Gamma$ are deleted, $G$ becomes the unit matrix divided by $E-\varepsilon-\Lambda+i\gamma/2$. The trace of the unit matrix supplies a factor 2:

$$T_{\rm diag}=\frac{2\gamma_L\gamma_R}{(E-\varepsilon-\Lambda)^2+\gamma^2/4}.$$

The second formula is correct for a different device, in which each orbital has its own pair of leads. I compared both formulas with direct matching of waves on semi-infinite chains at 13 energies (lead hopping 1, level 0.3, couplings 0.25 and 0.35). Each agrees with its own device to better than $10^{-15}$ in $T$.

From here on I set $\Lambda=0$, take constant widths, and write $x=E-\varepsilon$. The peak of $T$ is $4\gamma_L\gamma_R/\gamma^2$, which cannot exceed 1 because $\gamma^2-4\gamma_L\gamma_R=(\gamma_L-\gamma_R)^2\ge0$. The diagonal peak is twice as high. Your value of 2 therefore violates flux conservation for one incoming channel. At $x=0$ itself, $T$ means the limit $x\to0$, because the decoupled state is bound there.

**The error changes sign with energy**

On resonance the diagonal model is too large by a factor 2. For $|x|\gg\gamma$ the widths drop out of the denominators, and $T/T_{\rm diag}\to4/2=2$, so the model is now too small by that factor. Off resonance, two equal amplitudes add to give four times the single-path probability, whereas independent paths give twice. The curves cross where

$$4\left(x^2+\frac{\gamma^2}{4}\right)=2\left(x^2+\gamma^2\right)\quad\Rightarrow\quad |x|=\frac{\gamma}{\sqrt2}.$$

The areas agree. With $\int dx/(x^2+a^2)=\pi/a$,

$$\int T\,dE=4\gamma_L\gamma_R\frac{\pi}{\gamma},\qquad \int T_{\rm diag}\,dE=2\gamma_L\gamma_R\frac{\pi}{\gamma/2}=\frac{4\pi\gamma_L\gamma_R}{\gamma}.$$

A measurement that averages over the whole line can therefore hide the mistake. The linear conductance is

$$\mathcal G=\frac{2e^2}{h}\int T(E)\left(-\frac{\partial f}{\partial E}\right)dE ,$$

with $f$ the Fermi function. In this independent-electron model, with the level at the Fermi energy and $\gamma_L=\gamma_R$, the ratio of diagonal to full conductance is 1.998 at $k_BT=0.01\gamma$ but 1.01 at $k_BT=20\gamma$.

**If the levels are not quite degenerate**

Put the levels at $x=\pm\delta/2$, with $x$ now measured from their midpoint. Let $u=(1,1)^T$ and $A=\mathrm{diag}(x-\delta/2,\,x+\delta/2)$. Then $J=uu^T$, $G=(A+\tfrac{i\gamma}{2}uu^T)^{-1}$ and $T=\gamma_L\gamma_R|u^TGu|^2$. Set $y=Gu$, so that

$$Ay+\frac{i\gamma}{2}u\,(u^Ty)=u .$$

Multiplying from the left by $u^TA^{-1}$ gives

$$u^Ty=\frac{s}{1+i\gamma s/2},\qquad s=u^TA^{-1}u=\frac{1}{x-\delta/2}+\frac{1}{x+\delta/2}=\frac{2x}{x^2-\delta^2/4}.$$

Taking the squared modulus and multiplying numerator and denominator by $(x^2-\delta^2/4)^2$,

$$T=\frac{4\gamma_L\gamma_R\,x^2}{(x^2-\delta^2/4)^2+\gamma^2x^2}.$$

For any $\delta\neq0$ the transmission vanishes at the midpoint, where the two path amplitudes are opposite. For $\gamma_L=\gamma_R$ the numerator is $\gamma^2x^2$, so $T=1/2$ where $|x^2-\delta^2/4|=\gamma|x|$. The two inner solutions are separated by

$$\sqrt{\gamma^2+\delta^2}-\gamma\approx\frac{\delta^2}{2\gamma}\qquad(\delta\ll\gamma).$$

A small splitting thus cuts a narrow slot into the broad line instead of restoring two independent resonances. For $\delta\gg\gamma$ the diagonal model does give the right peak heights to leading order, but it still misses the zero between them.

**"Coupled identically" includes the sign**

Reverse one of the four couplings, say that of orbital 2 to the right lead. Then $\Gamma_R=2\gamma_R|-\rangle\langle-|$, while $\Gamma_L$ still contains only $|+\rangle$. For degenerate levels $G$ does not mix these states, so $T=0$. The diagonal elements have not changed, so the diagonal model cannot see the difference.

A magnetic flux $\Phi$ through the loop interpolates between the two cases. It gives the paths a relative phase $\varphi=2\pi\Phi/(h/e)$. Far from resonance $G\approx1/x$, and to leading order in $\gamma/|x|$

$$T\approx\frac{\gamma_L\gamma_R}{x^2}\left|1+e^{i\varphi}\right|^2=\frac{4\gamma_L\gamma_R}{x^2}\cos^2\frac{\varphi}{2}.$$

**Numbers for a pair of quantum dots**

Take $\gamma_L=\gamma_R=0.02$ meV, so $\gamma=0.04$ meV, with both levels empty and 1 meV above the Fermi energy, at 0.1 K. These are round values in the rough regime of gate-defined GaAs dots. At the Fermi energy

$$T=\frac{4(0.02)^2}{1^2+0.04^2}=1.597\times10^{-3},\qquad T_{\rm diag}=\frac{2(0.02)^2}{1^2+0.02^2}=0.800\times10^{-3}.$$

Multiplying by $2e^2/h=77\,481$ nS and averaging thermally gives 124 nS with the full matrices and 62 nS with the diagonal ones. If only the temperature is raised, to 4 K, the ratio falls from 2.00 to 1.03 in this model. The thermal window, with $k_BT\approx0.34$ meV, then reaches the resonance, whose area is the same in both calculations.

The sum state lives $\hbar/(2\gamma)=8.2$ ps, against 16.5 ps for one orbital alone. A splitting of 4 µeV produces a slot 0.20 µeV wide, much narrower than $k_BT=8.6$ µeV. With the levels centred at the Fermi energy, it lowers the thermally averaged transmission only from 0.896 to 0.891.

**How far this carries over to real dots**

Electrons in a real dot of this size are not independent. An isolated disc of radius 50 nm with relative permittivity 13 has a charging energy of 3.5 meV, far above $\gamma$; nearby gates reduce it. The resonant transmissions above therefore describe a single electron entering an empty device. The thermal averages with the level at the Fermi energy hold only for independent electrons and do not give the conductance of an interacting dot tuned to resonance.

With the levels empty, the situation is milder. For constant widths the two orbitals together hold 0.01273 electrons per spin, so an upper mean-field estimate of the level shift is $2\times0.01273\times3.48\approx0.089$ meV. This lowers $T$ by about 16 % but leaves the ratio $T/T_{\rm diag}$ at 2.00. These figures hold at 0.1 K. At 4 K the levels are no longer empty: the sum state holds 0.066 electrons per spin, the difference state 0.052 if it is thermalised, and the same estimate gives about 0.8 meV, so the 4 K ratio holds only for independent electrons.

Other imperfections, changed one at a time at this operating point, have these effects:

- Splitting the levels by 0.2 meV, five times $\gamma$, gives a ratio of 1.98. Far from resonance the relevant condition is $\delta\ll|x|$, not $\delta\ll\gamma$.
- Halving both widths of the second orbital gives a ratio of 1.80.
- Tunnelling between the dots shifts the sum state. For nodeless ground orbitals the sum state is the bonding one and moves down; a shift of 0.05 meV down raises $T$ by 11 %, and the same shift up would lower it by 9 %. The lead shift $2\Lambda$ also moves this state and can have either sign.
- For a loop of 200 nm × 200 nm, $T$ vanishes at 52 mT, while a stray 1 mT costs about 0.1 %.

Higher orbitals of the dots matter more for the absolute conductance. In a hard-wall disc of radius 50 nm with the GaAs effective mass 0.067, the next level lies about 2 meV above the lowest, hence 3 meV above the Fermi energy here. If one such orbital per dot couples to the leads as strongly as the lowest one, it adds about $\pm1/3$ to each path amplitude, with the sign set by its couplings. $T$ then changes by a factor of about $(4/3)^2\approx1.8$ or $(2/3)^2\approx0.44$. Equal coupling understates the effect in this disc. The next level is twofold degenerate, and the orbital oriented along the leads has a squared normal derivative at the wall $2j_{11}^2/j_{01}^2\approx5$ times that of the lowest one. Summing all orbitals for point contacts on opposite sides of the disc reduces each path amplitude to about 1/3 and $T$ to about 0.11 of the two-orbital value. If both dots are alike, both paths change alike and the ratio to two independent dots stays close to 2; in the equal-coupling example with opposite signs in the two dots it falls to 1.80. The 124 nS is thus a value for the two-orbital model, not a prediction for a particular device.

Loss of phase coherence is not included; it would weaken the interference.

The number of channels matters too, because the $\Gamma$ matrices of separate channels add. The dot numbers above, including the flux zero, assume that both dots couple to one and the same channel. With a Fermi energy of 10 meV in GaAs (wavelength 47 nm), a hard-wall lead carries one channel only if it is narrower than about 47 nm. For two point contacts 200 nm apart at the end of a wide lead, $\Gamma_{12}/\Gamma_{11}$ is only about 0.01, and the off-resonance ratio $T/T_{\rm diag}$ drops to 1.00. Suppose each lead has a second channel that couples to the orbitals with opposite signs, and both channels have strength $\gamma_\alpha/2$. Then

$$\Gamma_\alpha=\frac{\gamma_\alpha}{2}\left[\begin{pmatrix}1&1\\1&1\end{pmatrix}+\begin{pmatrix}1&-1\\-1&1\end{pmatrix}\right]=\gamma_\alpha\begin{pmatrix}1&0\\0&1\end{pmatrix}.$$

If the real parts of the self-energy are diagonal as well, your calculation is correct for that device, and a peak of 2 is allowed because two channels arrive. For your single-channel leads, keep the full matrices in both $G$ and the trace. The numerical output below lists the main values used here.

## Computed values

```
LATTICE TESTS (hopping = 1, hbar = 1)
max error, shared leads, full formula: 4.4e-16
max error, separate leads, diagonal formula: 6.7e-16
largest T with one sign reversed: 2.3e-32
T midway between split levels: 3.5e-31
pair population at g*t = 2.0: 0.5091
  predicted, full widths: 0.5092
  predicted, diagonal widths: 0.1353
max error of pair population, all times: 0.0009
EXAMPLE INPUTS
gamma_L = gamma_R: 0.020 meV; gamma: 0.040 meV
levels above Fermi energy: 1.00 meV
temperature: 0.10 K; k_B T: 0.00862 meV
WIDTHS AND TRANSMISSION (one-electron model)
full width of sum state: 0.080 meV
lifetime of sum state: 8.23 ps
lifetime of one orbital alone: 16.46 ps
peak T, full: 1.0000; diagonal: 2.0000
curves cross at |E - e0|: 0.02828 meV
integral of T, full: 0.12566 meV
integral of T, diagonal: 0.12566 meV
integral of T, levels split by 0.03 meV: 0.12566 meV
OPERATING POINT, LEVELS EMPTY
T at Fermi energy, full: 1.5974e-03
T at Fermi energy, diagonal: 7.9968e-04
2e^2/h: 77480.9 nS
conductance, full: 123.86 nS
conductance, diagonal: 62.01 nS
ratio full/diagonal: 1.9976
same ratio at 4.0 K: 1.028
LEVEL AT FERMI ENERGY (one-electron model, thermal mean of T)
full: 0.8957; diagonal: 1.4963
full, levels split by 4.0 ueV: 0.8907
diagonal/full at k_B T = 0.01 gamma: 1.9980
diagonal/full at k_B T = 20 gamma: 1.0135
dip width, computed: 0.1995 ueV
dip width, delta^2/(2 gamma): 0.2000 ueV
NEGLECTED EFFECTS AT THE OPERATING POINT
disc radius: 50 nm; permittivity: 13
charging energy of isolated disc: 3.48 meV
occupation per spin: 0.01273
upper mean-field level shift: 0.0886 meV
  lowers T by 15.6 %; ratio: 1.9980
ratio, levels split by 0.2 meV: 1.9778
ratio, second orbital at half width: 1.7990
sum state raised 0.05 meV: T by -9.3 %
loop side: 200 nm; field for T = 0: 51.7 mT
loss of T in stray 1.0 mT: 0.092 %
lead kinetic energy at Fermi level: 10 meV
  width growth from Fermi energy to level: 4.9 %
time scale hbar/offset: 0.658 ps
```
